# How much current do the L valleys carry over a GaAs barrier?: a program that tests the result

```python
# Result under test: thermionic emission over a (100) GaAs Schottky barrier.
#   J_L/J_Gamma = 4*sqrt((mt^2 + 2*ml*mt)/3)/m_gamma * exp(-offset/kT), about 2.5e-4 at 300 K
# m_gamma: Gamma mass; ml, mt: longitudinal and transverse L masses (units of m0);
# offset: L edge above Gamma edge (eV); kT: thermal energy (eV).
# "Emission mass" = Richardson constant of a valley divided by the free-electron one.
# Dimensionless quadratures use m0 = hbar = kT = 1.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid

T = 300.0
m_gamma, ml, mt, offset = 0.067, 1.9, 0.075, 0.29
barrier = 0.80            # eV, rough typical Gamma barrier
eps_r = 12.9              # rough static permittivity
gap = 1.42                # eV, rough
lattice = 0.565           # nm, rough
x_offset, x_ml, x_mt = 0.48, 1.3, 0.23   # rough X-valley values
k_ev = sc.k / sc.e
kT = k_ev * T
A0 = 4 * np.pi * sc.e * sc.m_e * sc.k**2 / sc.h**3 * 1e-4   # A/(cm2 K2)


def ellipsoid(axis, m_long, m_trans):
    a = np.array(axis, float)
    a /= np.linalg.norm(a)
    return m_trans * np.eye(3) + (m_long - m_trans) * np.outer(a, a)


def emission_mass(cos2, m_long, m_trans):
    return np.sqrt(m_trans**2 * cos2 + m_long * m_trans * (1 - cos2))


step = 0.1
line = np.arange(-70, 71) * step
U = np.meshgrid(line, line, line, indexing="ij", sparse=True)
gauss = np.exp(-0.5 * (U[0]**2 + U[1]**2 + U[2]**2))


def flux_mass(mass, normal):
    """Emission mass from the outward flux integral over all wavevectors."""
    values, axes = np.linalg.eigh(mass)
    c = np.sqrt(values) * (axes.T @ np.linalg.inv(mass) @ normal)
    speed = c[0] * U[0] + c[1] * U[1] + c[2] * U[2]
    total = np.sum(np.maximum(speed, 0) * gauss) * step**3
    return total * np.sqrt(np.prod(values)) / (2 * np.pi)


# Flux of every valley on two faces, quadrature against the closed form
L_axes = [(1, s, t) for s, t in itertools.product((1, -1), repeat=2)]
normal100 = np.array([1.0, 0.0, 0.0])
normal111 = np.ones(3) / np.sqrt(3)
sums = {}
for name, normal in (("100", normal100), ("111", normal111)):
    numeric, formula = 0.0, 0.0
    for axis in L_axes:
        cos2 = np.dot(axis, normal)**2 / 3
        one_numeric = flux_mass(ellipsoid(axis, ml, mt), normal)
        one_formula = emission_mass(cos2, ml, mt)
        assert abs(one_numeric / one_formula - 1) < 2e-3  # grid kink error
        numeric += one_numeric
        formula += one_formula
    sums[name] = (numeric, formula)
gamma_numeric = flux_mass(m_gamma * np.eye(3), normal100)
assert abs(gamma_numeric / m_gamma - 1) < 2e-3

# Absolute Richardson constant from the flux integral in SI units
thermal = sc.k * T
J_numeric = (sc.e * 2 / (2 * np.pi)**3 * (sc.m_e * thermal / sc.hbar**2)**1.5
             * np.sqrt(thermal / sc.m_e) * 2 * np.pi * gamma_numeric * 1e-4)
assert abs(J_numeric / (A0 * m_gamma * T**2) - 1) < 2e-3

# Barrier factor: an electron passes when a real normal wavevector exists at
# the top for its own energy and parallel wavevector (tilted L ellipsoid)
M = ellipsoid((1, 1, 1), ml, mt)
W = np.linalg.inv(M)
values, axes = np.linalg.eigh(M)
k = [sum(axes[i, j] * np.sqrt(values[j]) * U[j] for j in range(3)) for i in range(3)]
speed = W[0, 0] * k[0] + W[0, 1] * k[1] + W[0, 2] * k[2]
energy = 0.5 * (U[0]**2 + U[1]**2 + U[2]**2)
height = 2.0
linear = W[0, 1] * k[1] + W[0, 2] * k[2]
parallel = 0.5 * (W[1, 1] * k[1]**2 + W[2, 2] * k[2]**2) + W[1, 2] * k[1] * k[2]
passes = linear**2 - 2 * W[0, 0] * (parallel + height - energy) >= 0
outward = np.maximum(speed, 0) * gauss
passed = np.sum(outward * passes) / np.sum(outward)
assert abs(passed / np.exp(-height) - 1) < 1e-2   # sharp cut on a grid
del k, speed, energy, linear, parallel, passes, outward

# Main ratio
boltzmann = np.exp(-offset / kT)
mass_ratio = sums["100"][1] / m_gamma
ratio = mass_ratio * boltzmann
ratio_numeric = sums["100"][0] / gamma_numeric * boltzmann
assert abs(ratio_numeric / ratio - 1) < 3e-3
assert abs(ratio_numeric / 2.5e-4 - 1) < 0.01

# Populations summed on a grid in crystal axes, and the speed argument
g = np.arange(-60, 61) * 0.1
X, Y, Z = np.meshgrid(g, g, g, indexing="ij", sparse=True)


def population(mass):
    w = np.linalg.inv(mass)
    q = (w[0, 0] * X**2 + w[1, 1] * Y**2 + w[2, 2] * Z**2
         + 2 * (w[0, 1] * X * Y + w[0, 2] * X * Z + w[1, 2] * Y * Z))
    return np.sum(np.exp(-0.5 * q))


pop_ratio = 4 * population(M) / population(m_gamma * np.eye(3)) * boltzmann
pop_formula = 4 * np.sqrt(ml * mt**2 / m_gamma**3) * boltzmann
assert abs(pop_ratio / pop_formula - 1) < 1e-4
normal_mass = 1 / (1 / (3 * ml) + 2 / (3 * mt))
speed_ratio = np.sqrt(m_gamma / normal_mass)
assert abs(ratio_numeric / pop_ratio / speed_ratio - 1) < 3e-3

# Non-parabolic Gamma valley: E(1 + alpha E) = hbar^2 k^2 / 2m
alpha = (1 - m_gamma)**2 / gap
a = alpha * kT


def kane_flux(kk):
    root = np.sqrt(1 + 2 * a * kk**2 / m_gamma)
    return 0.5 * kk**2 * (kk / m_gamma / root) * np.exp(-(root - 1) / (2 * a))


kane_factor = 1 + 2 * a
kane_numeric = quad(kane_flux, 0, 5, limit=200)[0] / m_gamma
assert abs(kane_numeric / kane_factor - 1) < 1e-6

# Tunnelling and reflection near the barrier top (semiclassical estimate)
hb2 = sc.hbar**2 / (sc.m_e * sc.e) * 1e18     # hbar^2/m0 in eV nm^2


def quantum_factor(x, V, mass):
    """Semiclassical estimate of the quantum current over the classical one.

    It is outside its range for the diode barriers below, whose top lies only
    1 to 3 nm from the metal: it misses much of the reflection there. At 1e16 cm^-3
    the wave equation gives about 0.8 (Gamma) and 0.7 (L), a loss and not a gain,
    for a free-electron metal with its band bottom 5 eV below the Fermi level and
    with psi and psi'/m continuous at the interface.
    """
    i = np.argmax(V)
    curvature = -np.gradient(np.gradient(V, x), x)[i]
    hw = np.sqrt(curvature * hb2 / mass)
    depth = np.linspace(0, 0.5, 1001)
    action = np.array([trapezoid(np.sqrt(np.clip(V - V[i] + d, 0, None)), x)
                       for d in depth]) * 2 * np.sqrt(2 * mass / hb2)
    below = trapezoid(np.exp(depth / kT - np.logaddexp(0, action)), depth)
    above_e = np.linspace(0, 1, 4001)
    above = trapezoid(np.exp(-above_e / kT) / (1 + np.exp(-2 * np.pi * above_e / hw)), above_e)
    return (below + above) / kT


# solvable case: inverted parabola
kappa = 0.0035
xp = np.linspace(-20, 20, 8001)
y = np.sqrt(kappa * hb2 / m_gamma) / (2 * kT)
assert abs(quantum_factor(xp, -0.5 * kappa * xp**2, m_gamma) / (y / np.sin(y)) - 1) < 5e-3

Nc = 2 * (m_gamma * sc.m_e * thermal / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
eps = eps_r * sc.epsilon_0
image = sc.e / (16 * np.pi * eps) * 1e9        # eV nm
tunnel = []
for doping in (1e16, 1e17):
    bending = barrier - kT * np.log(Nc / doping)
    width = np.sqrt(2 * eps * bending / (sc.e * doping * 1e6)) * 1e9
    field = 2 * bending / width                # V/nm
    x = np.geomspace(0.03, width, 8000)
    V = bending * (1 - x / width)**2 - image / x
    f_gamma = quantum_factor(x, V, m_gamma)
    f_L = quantum_factor(x, V, normal_mass)
    assert f_gamma > f_L > 1
    tunnel.append((doping, width, field * 10, bending - V.max(), f_gamma, f_L))

# Other neglected effects
x_mass = emission_mass(1, x_ml, x_mt) + 2 * emission_mass(0, x_ml, x_mt)
x_numeric = sum(flux_mass(ellipsoid(v, x_ml, x_mt), normal100) for v in np.eye(3))
assert abs(x_numeric / x_mass - 1) < 2e-3
x_ratio = x_mass / m_gamma * np.exp(-x_offset / kT)
T_one_percent = offset / (k_ev * np.log(mass_ratio / 0.01))
k_parallel = np.sqrt(2) * np.pi / lattice
J_gamma = A0 * m_gamma * T**2 * np.exp(-barrier / kT)

print(f"Temperature: {T:.0f} K, kT = {kT:.5f} eV")
print(f"Masses Gamma, L long., L trans.: {m_gamma}, {ml}, {mt} m0")
print(f"L offset: {offset} eV; Gamma barrier: {barrier} eV")
print(f"Free-electron Richardson constant: {A0:.2f} A/(cm2 K2)")
print(f"Emission mass, one L valley on (100): {sums['100'][1]/4:.4f} m0")
print(f"Emission mass, four L valleys on (100): {sums['100'][1]:.4f} m0")
print(f"  same by flux quadrature: {sums['100'][0]:.4f} m0")
print(f"Gamma emission mass by quadrature: {gamma_numeric:.5f} m0")
print(f"Richardson constant Gamma: {A0*m_gamma:.3f} A/(cm2 K2)")
print(f"Richardson constant, four L: {A0*sums['100'][1]:.1f} A/(cm2 K2)")
print(f"Emission-mass ratio L/Gamma: {mass_ratio:.3f}")
print(f"offset/kT: {offset/kT:.4f}")
print(f"Boltzmann factor exp(-offset/kT): {boltzmann:.4e}")
print(f"Current ratio L/Gamma, formula: {ratio:.3e}")
print(f"Current ratio L/Gamma, quadrature: {ratio_numeric:.3e}")
print(f"Saturation current Gamma: {J_gamma:.3e} A/cm2")
print(f"Saturation current L: {J_gamma*ratio:.3e} A/cm2")
print(f"Barrier test at 2 kT: passed {passed:.4f}, exp(-2) {np.exp(-height):.4f}")
print(f"Population ratio L/Gamma: {pop_ratio:.3e}")
print(f"L mass for motion along the normal: {normal_mass:.4f} m0")
print(f"Normal speed ratio L/Gamma: {speed_ratio:.4f}")
print(f"Emission mass, four L valleys on (111): {sums['111'][1]:.4f} m0")
print(f"Current ratio on (111): {sums['111'][1]/m_gamma*boltzmann:.3e}")
for d in (0.27, 0.31):
    print(f"Current ratio for offset {d} eV: {mass_ratio*np.exp(-d/kT):.2e}")
for temp in (400, 500):
    print(f"Current ratio at {temp} K: {mass_ratio*np.exp(-offset/(k_ev*temp)):.2e}")
print(f"Temperature for a 1 % L share of Gamma: {T_one_percent:.0f} K")
print(f"Gap used for non-parabolicity: {gap} eV, alpha = {alpha:.3f} 1/eV")
print(f"Gamma current factor, non-parabolic: {kane_factor:.4f}")
print(f"Current ratio with that factor: {ratio/kane_factor:.3e}")
print(f"X valleys: offset {x_offset} eV, masses {x_ml}, {x_mt} m0")
print(f"X emission mass: {x_mass:.3f} m0; X/Gamma current: {x_ratio:.1e}")
print(f"Permittivity {eps_r}; Gamma density of states {Nc:.2e} cm^-3")
for doping, width, field, lowering, f_gamma, f_L in tunnel:
    print(f"Doping {doping:.0e} cm^-3: depletion width {width:.0f} nm")
    print(f"  peak field {field:.3f} MV/cm, image lowering {lowering:.3f} eV")
    print(f"  semiclassical factor Gamma {f_gamma:.2f}, L {f_L:.2f}")
    print(f"  current ratio with these factors {ratio*f_L/f_gamma:.2e}")
print(f"Occupation at the barrier top: {np.exp(-barrier/kT):.1e}")
print(f"Lattice constant {lattice} nm: L parallel wavevector {k_parallel:.2f} 1/nm")
print(f"Free-electron energy of that wavevector: {hb2*k_parallel**2/2:.2f} eV")
print("all good")
```

It prints:

```
Temperature: 300 K, kT = 0.02585 eV
Masses Gamma, L long., L trans.: 0.067, 1.9, 0.075 m0
L offset: 0.29 eV; Gamma barrier: 0.8 eV
Free-electron Richardson constant: 120.17 A/(cm2 K2)
Emission mass, one L valley on (100): 0.3112 m0
Emission mass, four L valleys on (100): 1.2450 m0
  same by flux quadrature: 1.2450 m0
Gamma emission mass by quadrature: 0.06694 m0
Richardson constant Gamma: 8.052 A/(cm2 K2)
Richardson constant, four L: 149.6 A/(cm2 K2)
Emission-mass ratio L/Gamma: 18.582
offset/kT: 11.2177
Boltzmann factor exp(-offset/kT): 1.3434e-05
Current ratio L/Gamma, formula: 2.496e-04
Current ratio L/Gamma, quadrature: 2.498e-04
Saturation current Gamma: 2.635e-08 A/cm2
Saturation current L: 6.577e-12 A/cm2
Barrier test at 2 kT: passed 0.1353, exp(-2) 0.1353
Population ratio L/Gamma: 3.203e-04
L mass for motion along the normal: 0.1103 m0
Normal speed ratio L/Gamma: 0.7793
Emission mass, four L valleys on (111): 1.1453 m0
Current ratio on (111): 2.297e-04
Current ratio for offset 0.27 eV: 5.41e-04
Current ratio for offset 0.31 eV: 1.15e-04
Current ratio at 400 K: 4.12e-03
Current ratio at 500 K: 2.22e-02
Temperature for a 1 % L share of Gamma: 447 K
Gap used for non-parabolicity: 1.42 eV, alpha = 0.613 1/eV
Gamma current factor, non-parabolic: 1.0317
Current ratio with that factor: 2.420e-04
X valleys: offset 0.48 eV, masses 1.3, 0.23 m0
X emission mass: 1.324 m0; X/Gamma current: 1.7e-07
Permittivity 12.9; Gamma density of states 4.35e+17 cm^-3
Doping 1e+16 cm^-3: depletion width 316 nm
  peak field 0.044 MV/cm, image lowering 0.022 eV
  semiclassical factor Gamma 1.18, L 1.11
  current ratio with these factors 2.35e-04
Doping 1e+17 cm^-3: depletion width 104 nm
  peak field 0.146 MV/cm, image lowering 0.040 eV
  semiclassical factor Gamma 2.58, L 1.85
  current ratio with these factors 1.79e-04
Occupation at the barrier top: 3.6e-14
Lattice constant 0.565 nm: L parallel wavevector 7.86 1/nm
Free-electron energy of that wavevector: 2.36 eV
all good
```
